# Quantum-well level spacing and thermal energy in a GaAs layer

## Problem

An epitaxial GaAs layer of width $L$ lies between barriers that confine its conduction electrons along the growth direction $z$. Take the effective mass to be $m=0.067\,m_e$, where $m_e$ is the free-electron mass, and the temperature to be $T=300$ K.

(a) Treat the barriers as infinitely high. For which widths does the spacing between the two lowest levels, $\Delta=E_2-E_1$, exceed the thermal energy $k_BT$?

(b) Evaluate the levels for widths of 10, 20, 25 and 30 nm.

(c) At the limiting width, what fraction of a dilute electron population is in the lowest subband? How does it change when $\Delta=3k_BT$?

(d) How far does the limiting width move if the barriers are 0.25 eV high? This height is a round model value, and the mass is taken to be the same in well and barrier.

## Solution

### (a) The limiting width

In the effective-mass approximation with a parabolic band, the electron's envelope function obeys a Schrödinger equation with mass $m$. The layer is taken to be flat, with no electric field across it. The potential then depends on $z$ alone, and the envelope function separates:

$$\Psi(x,y,z)=e^{i(k_xx+k_yy)}\,\psi(z),\qquad E=E_n+\frac{\hbar^2(k_x^2+k_y^2)}{2m}.$$

Each $E_n$ is therefore the bottom of a subband, above which the in-plane kinetic energy is continuous. The spacing $\Delta$ compares two subbands at the same in-plane wavevector; it is not a gap in the total energy spectrum.

Inside the well, with energy measured from its floor,

$$-\frac{\hbar^2}{2m}\psi''=E\psi,\qquad \psi(0)=\psi(L)=0.$$

For $E\le 0$ the solutions are linear or hyperbolic functions, and none of them vanishes at both walls without vanishing everywhere. So $E>0$. Writing $E=\hbar^2k^2/(2m)$ with $k>0$ gives $\psi=a\sin kz+b\cos kz$. The condition at $z=0$ requires $b=0$, and the condition at $z=L$ requires $\sin kL=0$. Hence

$$k=\frac{n\pi}{L},\qquad E_n=\frac{\pi^2\hbar^2n^2}{2mL^2},\qquad n=1,2,3,\ldots$$

The first spacing is

$$\Delta=E_2-E_1=(4-1)E_1=\frac{3\pi^2\hbar^2}{2mL^2}.$$

It falls steadily as $L$ grows, so it crosses $k_BT$ once. Setting $\Delta=k_BT$ and solving for the width gives

$$L_c^2=\frac{3\pi^2\hbar^2}{2mk_BT},\qquad L_c=\pi\hbar\sqrt{\frac{3}{2mk_BT}},$$

and $\Delta>k_BT$ holds for $L<L_c$ and fails for $L\ge L_c$.

For the numbers, $\hbar^2/(2m)=0.5687$ eV nm² and $k_BT=25.85$ meV. Multiplying the first by $3\pi^2$ gives $\Delta L^2=16.84$ eV nm², so

$$L_c=\sqrt{\frac{16.84\ \text{eV nm}^2}{0.02585\ \text{eV}}}=25.5\ \text{nm}.$$

The spacing exceeds the room-temperature thermal energy for widths below about 25 nm. A finite-difference diagonalization with hard walls, searched for the width at which $\Delta=k_BT$, gives the same limit.

The small mass matters here. Since $L_c\propto m^{-1/2}$, an electron with the free mass would have a limit of $25.52\sqrt{0.067}=6.61$ nm. The value 0.067 is the usual low-temperature band-edge mass of GaAs. A room-temperature value near 0.063 would give 26.3 nm, so for a real layer the limit is not known to the three digits shown.

The limit can also be compared with the thermal wavelength $\lambda_T=h/\sqrt{2\pi mk_BT}$. Substituting $\hbar=h/(2\pi)$ into $L_c^2$ gives

$$L_c^2=\frac{3h^2}{8mk_BT},\qquad \frac{L_c^2}{\lambda_T^2}=\frac{3}{8}\,(2\pi)=\frac{3\pi}{4}.$$

Thus $L_c=1.535\,\lambda_T$, with $\lambda_T=16.63$ nm. The two lengths are of the same order because each comes from setting a quantum energy proportional to $\hbar^2/(m\,\text{length}^2)$ equal to $k_BT$.

### (b) Four widths

At $L=25$ nm, for example, $\Delta=16.84/25^2$ eV $=26.9$ meV, just above $k_BT$. The other entries follow in the same way.

| $L$ (nm) | $E_1$ (meV) | $E_2$ (meV) | $\Delta$ (meV) | $\Delta/k_BT$ |
|---:|---:|---:|---:|---:|
| 10 | 56.1 | 224.5 | 168.4 | 6.51 |
| 20 | 14.0 | 56.1 | 42.1 | 1.63 |
| 25 | 9.0 | 35.9 | 26.9 | 1.04 |
| 30 | 6.2 | 24.9 | 18.7 | 0.72 |

Halving the width from 20 to 10 nm multiplies each energy by four, as the factor $L^{-2}$ requires. The 10 nm row is the least reliable as a description of a real layer. Its hard-wall value of $E_2$ is comparable with the height of a 0.25 eV barrier, so hard walls are a poor approximation there: with such barriers the wavefunction spreads into them and the level lies well below the tabulated value. The assumption of a single, energy-independent mass is also under more strain for the higher levels of a narrow well. The wider rows are affected too: with 0.25 eV barriers, treated as in part (d), $\Delta$ is 18 to 25% smaller for widths of 20 to 30 nm, and the 25 nm entry drops from 1.04 to 0.83.

### (c) What the criterion means for the population

The in-plane states must be counted first. With two spin states, the number of states per unit area with in-plane wavevector below $k$ is

$$2\,\frac{\pi k^2}{(2\pi)^2}=\frac{k^2}{2\pi}=\frac{m\varepsilon}{\pi\hbar^2},$$

where $\varepsilon=\hbar^2k^2/(2m)$ is the in-plane energy. Differentiating with respect to $\varepsilon$ gives a density of states $g=m/(\pi\hbar^2)$, which is constant and the same for every subband.

In a dilute population the Fermi function reduces to a Boltzmann factor. With chemical potential $\mu$, the number of electrons per unit area in subband $n$ is

$$N_n=g\int_0^\infty e^{-(E_n+\varepsilon-\mu)/k_BT}\,d\varepsilon
=g\,k_BT\,e^{(\mu-E_n)/k_BT}.$$

The common factors cancel in a ratio. Since $E_n-E_1=(n^2-1)E_1$ and $E_1=\Delta/3$,

$$\frac{N_n}{N_1}=\exp\!\left[-\frac{(n^2-1)\,\Delta}{3k_BT}\right].$$

At the limiting width $\Delta=k_BT$, so $N_2/N_1=e^{-1}=0.368$. The fraction of electrons in the lowest subband is

$$\frac{N_1}{\sum_nN_n}=\frac{1}{1+e^{-1}+e^{-8/3}+e^{-5}+\cdots}=0.692.$$

About three electrons in ten are still in higher subbands. For a dilute population, the condition $\Delta>k_BT$ says only that the second subband holds less than 37% as many electrons as the lowest one; it does not mark a switch to a single occupied subband.

A stricter condition is $\Delta=3k_BT$. Because $\Delta\propto L^{-2}$, it is met at $L_c/\sqrt3=14.7$ nm, and the fraction becomes

$$\frac{1}{1+e^{-3}+e^{-8}+\cdots}=0.952.$$

At this width $E_1=\Delta/3=k_BT$. It is therefore also the width below which the confinement energy $E_1$ itself exceeds $k_BT$, a different criterion from the one in part (a).

The Boltzmann form requires $e^{(\mu-E_1)/k_BT}\ll1$. Without that restriction the Fermi function must be integrated:

$$N_n=g\int_0^\infty\frac{d\varepsilon}{e^{(E_n+\varepsilon-\mu)/k_BT}+1}
=g\,k_BT\ln\!\left[1+e^{(\mu-E_n)/k_BT}\right].$$

The integral follows because the integrand is the derivative of $-k_BT\ln[1+e^{-(E_n+\varepsilon-\mu)/k_BT}]$, which vanishes at the upper limit. Let $x=e^{(\mu-E_1)/k_BT}$ and $t=e^{-(E_n-E_1)/k_BT}$, with $0<t<1$ for $n>1$. Then

$$\frac{N_n}{N_1}=\frac{\ln(1+tx)}{\ln(1+x)}>t.$$

The inequality holds because $\ln(1+x)$ is strictly concave and is zero at $x=0$, so its value at $tx$ lies above $t$ times its value at $x$. Fermi statistics therefore raise the share of the upper subbands above the Boltzmann value.

Numerical integration over in-plane wavevectors at $L=L_c$ shows the size of the effect. At a density of $10^{10}$ cm⁻², $N_2/N_1=0.369$, close to the dilute result. At $10^{12}$ cm⁻² the fraction in the lowest subband falls from 0.692 to 0.629. These figures keep the well flat and leave out the electric potential of the electrons themselves. At the higher density that potential is not small. If $N$ electrons per unit area are spread evenly across the layer and the compensating donors lie equally in the two barriers, the potential energy differs between the middle and the walls by $e^2NL/(8\epsilon)$. With a relative permittivity of about 12.9 this is about 45 meV at $10^{12}$ cm⁻², more than $k_BT$. The figure 0.629 therefore shows the effect of Fermi statistics alone and is not a prediction for a real doped layer.

The limit of low temperature needs the same care. The formula gives $L_c\propto T^{-1/2}$, which grows without bound as $T\to0$, so the spacing in any layer of finite width eventually exceeds $k_BT$. At fixed electron density, however, the Boltzmann form then fails. The subbands fill up to the Fermi energy, and whether the second one is occupied depends on comparing $\Delta$ with the Fermi energy measured from $E_1$.

### (d) Barriers of finite height

Let the potential be zero for $0<z<L$ and $V_0=0.25$ eV outside. For a bound level with $0<E<V_0$, define

$$k=\frac{\sqrt{2mE}}{\hbar},\qquad \kappa=\frac{\sqrt{2m(V_0-E)}}{\hbar},\qquad k_0=\frac{\sqrt{2mV_0}}{\hbar},$$

so that $k^2+\kappa^2=k_0^2$. The wavefunction is proportional to $e^{\kappa z}$ on the left, to $\sin(kz+\varphi)$ inside and to $e^{-\kappa z}$ on the right. With equal masses, both $\psi$ and $\psi'$ are continuous, and hence so is $\psi'/\psi$.

At $z=0$ this gives $k\cot\varphi=\kappa$. Choosing $0<\varphi<\pi/2$, we have $\tan\varphi=k/\kappa$, and therefore $\sin\varphi=k/\sqrt{k^2+\kappa^2}=k/k_0$. At $z=L$ it gives

$$k\cot(kL+\varphi)=-\kappa=-k\cot\varphi=k\cot(-\varphi).$$

The cotangent has period $\pi$, so $kL+\varphi=n\pi-\varphi$, or

$$kL=n\pi-2\arcsin\frac{k}{k_0},\qquad n=1,2,\ldots$$

For levels well below the barrier top, $k/k_0$ is small and $\arcsin(k/k_0)\approx k/k_0$. Collecting the terms in $k$,

$$k\left(L+\frac{2}{k_0}\right)\approx n\pi.$$

To this order the levels are those of an infinite well wider by $2/k_0$. The electron penetrates a distance of about $1/k_0$ into each barrier, which lowers its kinetic energy and reduces the spacing. The limit is reached when the enlarged width equals $L_c$:

$$L\approx L_c-\frac{2}{k_0}.$$

Here $1/k_0=\sqrt{0.5687/0.25}$ nm $=1.51$ nm, and the estimate is 22.5 nm. Diagonalizing the finite well gives 22.4 nm, with $E_1=8.67$ meV and $E_2=34.52$ meV, whose difference is indeed $k_BT$.

The estimate is slightly too large, by about 0.4% of the diagonalized width. The sign follows from the next term of the arcsine, which is positive and cubic in $k/k_0$. It lowers $E_2$ more than $E_1$, so the well must be a little narrower to restore the spacing.

Barriers of this height thus move the limit down by about 3 nm, or 12% of the hard-wall value. Within the single-mass, flat-well model, "about 25 nm" is the hard-wall estimate, and a layer with 0.25 eV barriers must be narrower than about 22 nm. It must also be wider than $\pi/k_0=4.7$ nm, because a narrower well of this depth has no second bound level and $\Delta$ is then undefined. Real barriers usually have a heavier mass: with $0.092\,m_e$ in the barriers, and $\psi'/m$ continuous in place of $\psi'$, the upper limit moves from 22.4 nm to about 22.0 nm. For the spacing to be resolved as well as to exceed $k_BT$, the broadening of the levels by scattering and by variations in layer width, left out here, must also be small compared with $\Delta$. The computed values are collected in the numerical output.

## Computed results

```
effective mass: 0.067 electron masses
temperature: 300 K
thermal energy kB*T: 25.85 meV
hbar^2/(2m), effective mass: 0.5687 eV nm^2
E1*L^2 = pi^2*hbar^2/(2m): 5.612 eV nm^2
(E2-E1)*L^2: 16.837 eV nm^2
limiting width Lc, formula: 25.52 nm
limiting width Lc, diagonalization: 25.52 nm
L = 10 nm: E1 = 56.12 meV, E2 = 224.50 meV
  E2-E1 = 168.37 meV = 6.51 kB*T
L = 20 nm: E1 = 14.03 meV, E2 = 56.12 meV
  E2-E1 = 42.09 meV = 1.63 kB*T
L = 25 nm: E1 = 8.98 meV, E2 = 35.92 meV
  E2-E1 = 26.94 meV = 1.04 kB*T
L = 30 nm: E1 = 6.24 meV, E2 = 24.94 meV
  E2-E1 = 18.71 meV = 0.72 kB*T
thermal wavelength: 16.63 nm
Lc / thermal wavelength: 1.535
N2/N1 at Lc, Boltzmann: 0.368
N2/N1 at Lc, Fermi, 1e10 cm^-2: 0.369
ground-subband fraction at Lc, Boltzmann: 0.692
ground fraction at Lc, 1e12 cm^-2: 0.629
width for spacing 3 kB*T: 14.73 nm
ground fraction there, Boltzmann: 0.952
limiting width for free-electron mass: 6.61 nm
finite barrier height V0: 0.25 eV
penetration length 1/k0: 1.51 nm
finite-well limit, estimate Lc-2/k0: 22.50 nm
finite-well limit, diagonalization: 22.41 nm
finite-well E1 at its limit: 8.67 meV
finite-well E2 at its limit: 34.52 meV
```
